# Why stationary Balmer transitions stay sharp in magnetic white dwarf spectra

**Question.** The magnetic field on the surface of a white dwarf varies from place to place, by a factor of two between the equator and the poles of a simple dipole. In a strong field the Balmer lines of hydrogen shift by tens or hundreds of nanometres, so this variation should smear every line until it disappears. Why do some features stay sharp, and at what field and wavelength does this happen for one component of Balmer α?

**Answer.**

## The mechanism

Each patch of the surface absorbs at the wavelength \(\lambda(B)\) set by its own field \(B\). If \(\lambda\) changes steadily with \(B\), the patches absorb at different wavelengths and the absorption is spread thinly. If \(\lambda(B)\) has a maximum or minimum at some field \(B^*\) present on the surface, all patches with fields near \(B^*\) absorb at nearly the same wavelength, and their contributions pile up. Such a transition is called stationary.

Two things must therefore be shown: that a Balmer component has an extremum, and that the pile-up is strong enough to give a sharp feature.

## How the field enters the energy

I use Hartree atomic units, in which the unit of field is \(2.3505\times10^{5}\) T. The nucleus is infinitely heavy, the electron nonrelativistic, and there is no electric field. The electron has charge \(-1\), so its kinetic energy is \((\mathbf p+\mathbf A)^2/2\). For a uniform field along \(z\), take \(\mathbf A=\tfrac B2(-y,x,0)\). Since \(\nabla\cdot\mathbf A=0\), \(\mathbf p\) and \(\mathbf A\) may be exchanged in the cross term:

\[
\tfrac12(\mathbf p+\mathbf A)^2=\tfrac12p^2+\mathbf A\cdot\mathbf p+\tfrac12A^2 ,
\]
\[
\mathbf A\cdot\mathbf p=\tfrac B2(xp_y-yp_x)=\tfrac B2L_z,\qquad \tfrac12A^2=\tfrac{B^2}{8}\rho^2,\qquad \rho^2=x^2+y^2 .
\]

Adding the Coulomb attraction and the spin energy, with spin g-factor 2, gives

\[
H=\frac{p^2}{2}-\frac1r+\frac B2L_z+BS_z+\frac{B^2}{8}\rho^2 .
\]

The term linear in \(L_z\) is paramagnetic and may have either sign. The term in \(\rho^2\) is diamagnetic. It is positive and larger for wider orbits.

\(H\) conserves \(m\) (the eigenvalue of \(L_z\)), the spin projection, and the parity under \(z\to-z\). The electric dipole operator does not act on spin, so the spin energy is the same in both states of a transition and cancels. I leave it out from here on.

Apart from \(mB/2\), the equation for given \(m\) contains only \(m^2\), through the centrifugal term. Hence

\[
E_m(B)=\varepsilon_{|m|}(B)+\tfrac12mB .
\]

Consider \(2p(m=-1)\to3d(m=-2)\), with states named by their zero-field labels. Under \(z\to-z\) a spherical harmonic gains \((-1)^{l-m}\), so both states are even, and each is the lowest even state for its \(m\). The transition energy is

\[
\Delta E=\left(\varepsilon_2-B\right)-\left(\varepsilon_1-\tfrac B2\right)=\varepsilon_2-\varepsilon_1-\tfrac B2 .
\]

The mirror line \(2p(+1)\to3d(+2)\) has \(\Delta E_+=\varepsilon_2-\varepsilon_1+B/2=\Delta E+B\). It has the same diamagnetic part and the opposite paramagnetic part, which makes it a useful comparison.

## The condition for an extremum

For a normalized eigenstate, \(E=\langle\psi|H|\psi\rangle\). Differentiating, and using \(H\psi=E\psi\) in the terms where the state is differentiated,

\[
\frac{dE}{dB}=\Big\langle\frac{\partial H}{\partial B}\Big\rangle+E\,\frac{d}{dB}\langle\psi|\psi\rangle
=\frac m2+\frac B4\langle\rho^2\rangle ,
\]

because the norm is constant. This is the Hellmann–Feynman theorem. Subtracting lower from upper state,

\[
\frac{d\Delta E}{dB}=\frac{\Delta m}{2}+\frac B4\,\Delta\langle\rho^2\rangle ,
\]

where \(\Delta\) means upper minus lower. For the chosen line \(\Delta m=-1\), and the slope vanishes when

\[
B^*\,\Delta\langle\rho^2\rangle=2 .
\]

Since \(-dE/dB\) is the magnetic moment along the field, a transition is stationary when its two states have equal magnetic moments. Here the paramagnetic term pulls the upper state down relative to the lower one, and the diamagnetic term pushes the wider upper orbit up. The first effect wins in weak fields, the second just beyond \(B^*\). The transition energy then has a minimum and the wavelength a maximum.

For the mirror line \(\Delta m=+1\). Both terms are positive as long as \(\Delta\langle\rho^2\rangle>0\), and no extremum arises. A line with \(\Delta m=0\) has no paramagnetic slope. At nonzero field it is stationary if the two states have equal \(\langle\rho^2\rangle\).

## The weak-field estimate

At zero field the two states are \(\psi\propto\rho^{n-1}e^{-r/n}e^{im\varphi}\), with \(n=2\) or 3 and \(|m|=n-1\). The radial and angular averages are ratios of elementary integrals:

\[
\langle r^2\rangle=\frac{\int_0^\infty r^{2n+2}e^{-2r/n}dr}{\int_0^\infty r^{2n}e^{-2r/n}dr}=(2n+2)(2n+1)\frac{n^2}{4},
\]
\[
\langle\sin^2\theta\rangle=\frac{\int_0^\pi\sin^{2n+1}\theta\,d\theta}{\int_0^\pi\sin^{2n-1}\theta\,d\theta}=\frac{2n}{2n+1}.
\]

Their product is

\[
\langle\rho^2\rangle=n^3(n+1),
\]

which is 24 for \(2p(-1)\) and 108 for \(3d(-2)\). Within its own \(n\) each state is the only one with its \(m\), so ordinary first-order perturbation theory applies to the diamagnetic term:

\[
\Delta E\approx\frac5{72}-\frac B2+\frac{108-24}{8}B^2=\frac5{72}-\frac B2+\frac{21}{2}B^2 .
\]

The derivative \(-\tfrac12+21B\) vanishes at \(B=1/42=0.0238\), where \(\Delta E=5/72-1/168=0.06349\) and the wavelength is \(45.563/0.06349=717.6\) nm.

This shows why an extremum arises, but the orbits have been held at their zero-field size. In fact the field can only squeeze them. To see this, write \(\beta=B^2\). The lowest energy in a symmetry sector is

\[
\varepsilon(\beta)=\min_\psi\Big\langle \frac{p^2}{2}-\frac1r+\frac{\beta}{8}\rho^2\Big\rangle .
\]

For each fixed trial state the bracket is a straight line in \(\beta\), and the minimum over a family of straight lines is concave. Its slope, \(\langle\rho^2\rangle/8\), therefore cannot increase with field. The calculation below shows that both orbits do shrink, the wide \(3d\) orbit far more than the \(2p\) orbit, so the balance is reached at a higher field than \(1/42\).

## Diagonalization

To find \(\varepsilon_1\) and \(\varepsilon_2\) at finite field, expand the state as

\[
\psi=\sum_{k,l}c_{kl}\frac{u_k(r)}rY_{lm},\qquad l=|m|,\,|m|+2,\ldots
\]
\[
u_k=\sqrt{\frac{2\zeta}{(k+1)(k+2)}}\;x\,e^{-x/2}L_k^{(2)}(x),\qquad x=2\zeta r .
\]

The Laguerre functions \(u_k\) are orthonormal in \(r\), and \(\zeta\) sets their length scale. With \(L_z\) removed, the matrix is

\[
H_{k'l',kl}=\delta_{l'l}\int_0^\infty\Big[\frac{u_{k'}'u_k'}2+\Big(\frac{l(l+1)}{2r^2}-\frac1r\Big)u_{k'}u_k\Big]dr
+\frac{B^2}{8}\,S_{l'l}\int_0^\infty r^2u_{k'}u_k\,dr ,
\]

where \(S_{l'l}=\langle l'm|\sin^2\theta|lm\rangle\). The kinetic term was integrated by parts, using \(u_k(0)=0\). Since \(\cos\theta\) connects \(l\) to \(l\pm1\), \(\sin^2\theta=1-\cos^2\theta\) connects \(l\) to \(l\) and \(l\pm2\). This is how the field mixes angular momenta while preserving parity under \(z\to-z\).

The lowest eigenvalue for each \(m\) is an upper bound to the true energy in this model. The difference of two upper bounds is not itself a bound, so an independent check is needed.

For the check, use semiparabolic coordinates \(\rho=\mu\nu\), \(z=(\mu^2-\nu^2)/2\), for which \(r=(\mu^2+\nu^2)/2\). The scale factors are \(\sqrt{\mu^2+\nu^2}\) for \(\mu\) and \(\nu\), and \(\mu\nu\) for \(\varphi\), so that

\[
\nabla^2=\frac{D_\mu+D_\nu}{\mu^2+\nu^2},\qquad D_\mu=\partial_\mu^2+\frac1\mu\partial_\mu-\frac{m^2}{\mu^2}.
\]

The centrifugal part follows from \(\frac1{\mu^2\nu^2}=\frac{1}{\mu^2+\nu^2}\big(\frac1{\mu^2}+\frac1{\nu^2}\big)\). Multiplying the Schrödinger equation by \(\mu^2+\nu^2=2r\) removes the Coulomb singularity:

\[
\Big[-\tfrac12(D_\mu+D_\nu)-2+\tfrac{B^2}{8}\mu^2\nu^2(\mu^2+\nu^2)\Big]\psi=\varepsilon(\mu^2+\nu^2)\psi .
\]

This is a generalized eigenvalue problem, solved in products of planar oscillator states. At the three fields compared, the two methods differ by at most \(5.1\times10^{-9}\) hartree.

## The stationary field and wavelength

The results of the diagonalization are:

| \(B\) (a.u.) | \(\Delta\langle\rho^2\rangle\) (bohr²) | \(\lambda\) (nm) | mirror \(\lambda\) (nm) |
|---|---|---|---|
| 0 | 84.0 | 656.1 | 656.1 |
| 0.02 | 66.1 | 721.7 | 548.1 |
| 0.05 | 40.0 | 744.9 | 409.9 |
| 0.10 | 22.2 | 723.2 | 279.5 |
| 0.50 | 4.4 | 535.5 | 77.9 |

The wavelength of the chosen line rises, turns and falls, while that of its mirror line falls throughout. Solving the stationarity condition gives

\[
B^*=0.0500\ \text{a.u.}=1.18\times10^4\ \text{T}.
\]

Direct minimization of \(\Delta E\) in the second basis gives the same field. The balance can be read off the orbits: \(\langle\rho^2\rangle\) is 60.77 in the upper state and 20.79 in the lower, so

\[
B^*\Delta\langle\rho^2\rangle=0.05003\times39.98=2.00 .
\]

The upper orbit has lost 47 bohr² from its zero-field value and the lower one 3 bohr². This is why the weak-field estimate of \(B^*\) was too low by a factor of 2.1. The transition energy is 0.061169 hartree, and

\[
\lambda^*=\frac{45.563}{0.061169}\ \text{nm}=744.9\ \text{nm}.
\]

The finite nuclear mass \(M\), left out here, lengthens the zero-field wavelength by 0.36 nm. At \(B^*\) the shift is smaller, because the magnetic terms change too. For an atom with zero pseudomomentum (the conserved total momentum in a field), the kinetic and diamagnetic terms are multiplied by \(1+1/M\) and the paramagnetic term by \(1-1/M\). To first order in \(1/M\), the transition energy changes by

\[
\frac1M\Big(\Delta\langle \tfrac12p^2\rangle+\frac{B^2}8\Delta\langle\rho^2\rangle+\frac B2\Big)
=\frac1M\Big(\frac{B^2}2\Delta\langle\rho^2\rangle-\Delta E\Big).
\]

The second form uses the virial theorem, \(\langle\tfrac12p^2\rangle=\tfrac38B^2\langle\rho^2\rangle-\varepsilon\), and \(\Delta\varepsilon=\Delta E+B/2\). At \(B^*\), where \(B\,\Delta\langle\rho^2\rangle=2\), the bracket is simply \(B^*-\Delta E=-0.0111\). With \(M=1836\) this lengthens the wavelength by only 0.07 nm, and the rounded value of 744.9 nm is unchanged.

**The strong-field side.** When the magnetic force dominates the motion across the field, the state approaches the lowest Landau form for its \(m\), with \(|\psi|^2\propto\rho^{2|m|}e^{-B\rho^2/2}\). Substituting \(t=B\rho^2/2\) gives \(\langle\rho^2\rangle=2(|m|+1)/B\). For the chosen pair \(B\,\Delta\langle\rho^2\rangle\to2\), so the leading slope of \(\Delta E\) tends to zero again. What remains is the slow change of the difference in Coulomb binding. The calculation shows the beginning of this trend: the slope is 0.062 at \(B=0.2\) and 0.045 at \(B=0.5\). On the grid of fields examined up to 0.5 it changes sign once. I make no claim about the number of extrema beyond that range.

## From an extremum to a sharp feature

Take a centred dipole with polar field \(B_p\), seen along its axis as a uniformly bright disk. At magnetic colatitude \(\theta\) the surface field has components \(B_p\cos\theta\) and \(\tfrac12B_p\sin\theta\), so

\[
B=\frac{B_p}2\sqrt{1+3\cos^2\theta}=\frac{B_p}2\sqrt{4-3a},\qquad a=\sin^2\theta .
\]

The projected radius on the disk is proportional to \(\sin\theta\), so \(a\) is the fraction of disk area inside that circle. From \(4B^2/B_p^2=4-3a\) we get \(|da|=(8B/3B_p^2)\,|dB|\). The area fraction per unit field is therefore

\[
p(B)=\frac{8B}{3B_p^2},\qquad \frac{B_p}2<B<B_p .
\]

The area fraction per unit wavelength is the sum of \(p(B)/|d\lambda/dB|\) over all fields that give that wavelength. Near the maximum

\[
\lambda\approx\lambda^*-\tfrac12|\lambda''|(B-B^*)^2,\qquad
\Big|\frac{d\lambda}{dB}\Big|=|\lambda''||B-B^*|=\sqrt{2|\lambda''|(\lambda^*-\lambda)} .
\]

Two fields, one on each side of \(B^*\), contribute equally at leading order:

\[
W(\lambda)\approx\frac{2p(B^*)}{\sqrt{2|\lambda''|(\lambda^*-\lambda)}}\qquad(\lambda<\lambda^*).
\]

The density rises without limit towards \(\lambda^*\) and this component contributes nothing beyond it. The feature thus has an abrupt long-wavelength edge and a tail towards shorter wavelengths; a wavelength minimum would give the reverse. The area under the peak is finite. The fraction of the disk absorbing within \(\delta\) of \(\lambda^*\) is

\[
F(\delta)=\int_{\lambda^*-\delta}^{\lambda^*}W\,d\lambda\approx2p(B^*)\sqrt{\frac{2\delta}{|\lambda''|}} .
\]

For a line whose wavelength changes steadily with \(B\), the fraction in a narrow window is proportional to \(\delta\) in this pole-on view. The square root is much larger when \(\delta\) is small, and this is the quantitative reason for the sharpness. Any real line width \(w\) makes the peak finite, with a height that scales as \(F(w)/w\propto w^{-1/2}\) while \(w\) is small compared with the total spread.

## Numbers for a model star

Let \(B_p=4B^*/3=0.0667\) a.u., so that the disk covers \(2B^*/3\) to \(4B^*/3\). Then \(p(B^*)=3/(2B^*)=29.98\) per atomic unit.

The curvature follows from \(\lambda\propto1/\Delta E\). At \(B^*\) the first derivative of \(\Delta E\) vanishes, leaving

\[
\lambda''=-\lambda^*\frac{\Delta E''}{\Delta E}=-744.87\times\frac{2.6234}{0.061169}=-3.19\times10^4\ \text{nm/a.u.}^2
\]

For \(\delta=0.05\) nm,

\[
F=2\times29.98\times\sqrt{\frac{0.10}{3.19\times10^4}}=0.106 .
\]

Counting equal-area elements of the disk directly also gives 0.106. About 11 per cent of the disk thus absorbs within a twentieth of a nanometre of the maximum. For \(\delta=0.20\) nm the count is 0.213, twice as much for four times the width, as the square root requires.

Over the whole disk, with its factor of two in field, the stationary line spreads over 5.7 nm and its mirror line over 124 nm. The best 1 nm window holds 48% of the disk for the stationary line and 1.4% for the mirror line, a ratio of about 35.

Could a change in line strength produce the feature instead? For the polarization that drives this transition, the oscillator strength is \(f=2\Delta E\,|\langle(x-iy)/\sqrt2\rangle|^2\). It is 1.17 at the equator, 1.13 at \(B^*\) and 1.08 at the pole. A variation of less than ten per cent cannot account for a concentration of this size.

## When the feature is lost

The edge at \(\lambda^*\) appears only if \(B^*\) occurs on the visible surface. In this dipole model that requires \(B^*<B_p<2B^*\), or polar fields between about \(1.2\times10^4\) and \(2.4\times10^4\) T. A weaker star with \(B_p=0.02\) covers fields from 0.01 to 0.02. The same line then runs from 696.1 to 721.7 nm without turning, a spread of 26 nm, and it has no peak of this kind. The peak at \(\lambda^*\) is therefore not a property of the line alone: the fields on the star must include the turning point. If they stop just short of it, the line is still fairly narrow, because \(\lambda(B)\) is already nearly flat, but it ends before \(\lambda^*\).

A sharp feature does not by itself prove that a turning point is present. In very weak fields every line is narrow. There is also an effect of viewing angle. When the dipole is not seen along its axis, part of the magnetic equator crosses the disk. Near it

\[
B\approx\frac{B_p}2\Big(1+\tfrac32\cos^2\theta\Big),
\]

so the field itself is stationary in position. A strip \(|\cos\theta|<c\) has an area proportional to \(c\), while its fields differ from \(B_p/2\) by an amount proportional to \(c^2\). Even a line that changes steadily with \(B\) then has a square-root peak, at \(\lambda(B_p/2)\). That peak moves with \(B_p\) from star to star, whereas \(\lambda^*\) is fixed by the atom.

Broadening by pressure or electric fields also blurs the edge, and once it is comparable with the 5.7 nm spread the shape of the peak is lost. Finally, the disk model counts area. A predicted line depth would also need the populations of the lower states, the angle between field and line of sight, limb darkening and the transfer of radiation through the atmosphere. These change the weight given to each patch. As long as that weight is smooth and nonzero near \(B^*\), it replaces \(p(B^*)\) by another finite number and leaves the square-root law in place.

The full set of computed values is in the numerical output below.

## Numbers as computed

```
Atomic unit of field: 2.35052e+05 T
Wavelength times energy: 45.56335 nm hartree
Zero-field <rho^2>, 2p(-1): 24.000 bohr^2
Zero-field <rho^2>, 3d(-2): 108.000 bohr^2
Weak-field estimate of B*: 0.02381 a.u.
Weak-field estimate of wavelength: 717.6 nm
Table: B (a.u.), gap (hartree), difference of <rho^2> (bohr^2),
  slope d gap/dB (a.u.), wavelength (nm), mirror wavelength (nm)
  0.00 0.069444   84.000  -0.5000   656.11   656.11
  0.01 0.065454   77.836  -0.3054   696.11   603.86
  0.02 0.063132   66.127  -0.1694   721.72   548.09
  0.05 0.061169   39.993  -0.0001   744.87   409.86
  0.10 0.063006   22.245   0.0561   723.16   279.52
  0.20 0.069218   11.243   0.0621   658.25   169.24
  0.50 0.085093    4.359   0.0449   535.46    77.87
Stationary field B*: 0.05003 a.u.
Stationary field B*: 1.1760e+04 T
B* by minimization in second basis: 0.05003 a.u.
Energy of 2p(-1) at B*: -0.143066 hartree (no spin term)
Energy of 3d(-2) at B*: -0.081896 hartree (no spin term)
<rho^2> of 2p(-1) at B*: 20.791 bohr^2
<rho^2> of 3d(-2) at B*: 60.766 bohr^2
Gap at B*: 0.061169 hartree
Stationary wavelength: 744.87 nm
Largest energy difference of the two bases: 5.1e-09 hartree
Zero-field nuclear-mass shift left out: 0.36 nm
Second derivative of gap at B*: 2.6234 a.u.
Second derivative of wavelength at B*: -3.1945e+04 nm/a.u.^2
Polar field of model star: 0.06671 a.u.
Equatorial field of model star: 0.03335 a.u.
Field density p(B*): 29.981 per a.u.
Wavelength spread over disk, stationary line: 5.72 nm
Wavelength spread over disk, mirror line: 124.14 nm
Largest disk fraction in 1 nm, stationary line: 0.4803
Largest disk fraction in 1 nm, mirror line: 0.0139
Disk fraction within 0.05 nm of maximum: counted 0.1062, square-root law 0.1061
Disk fraction within 0.20 nm of maximum: counted 0.2127, square-root law 0.2122
Oscillator strength at zero field: 1.2524
Oscillator strength at equator, B*, pole: 1.1691, 1.1321, 1.0841
```
